# How long is the telegraph dwell found at a random instant?: a numerical check

```python
"""Telegraph dwell in progress at a random instant (inspection bias).

Result under test: if dwells have mean m and standard deviation s, the dwell
found at a random instant has mean m*(1 + s^2/m^2); for exponential dwells of
one state this is twice the ordinary mean. Pooling exponential dwells with
different means gives a factor above two.

Symbols: tau_c = mean empty dwell (ends by capture), tau_e = mean filled dwell
(ends by emission); pi = probability of a configuration, k = its exit rate.
Configuration index = (A filled) + 2*(B filled). Times are in ms.
"Ordinary" = one vote per dwell; "selected" = one vote per instant.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20417)


def close(value, target, rel):
    assert abs(value - target) <= rel * abs(target), (value, target, rel)


def telegraph_edges(tau_empty, tau_filled, cycles):
    """Switching times of a trap that starts empty at time zero."""
    dwells = np.empty(2 * cycles)
    dwells[0::2] = rng.exponential(tau_empty, cycles)
    dwells[1::2] = rng.exponential(tau_filled, cycles)
    return np.concatenate(([0.0], np.cumsum(dwells)))


def probe(edges, count):
    """Random instants and the index of the dwell each one falls in."""
    instants = np.sort(rng.uniform(0.0, edges[-1], count))
    return instants, np.searchsorted(edges, instants, side="right") - 1


def pooled_means(pi, k):
    """Ordinary and selected mean for pooled exponential dwells."""
    pi, k = np.asarray(pi), np.asarray(k)
    return pi.sum() / (pi @ k), 2 * (pi @ (1 / k)) / pi.sum()


def stage_moments(start, sub_generator):
    """First two moments of the time to leave a set of hidden stages."""
    inverse = np.linalg.inv(-sub_generator)
    ones = np.ones(len(start))
    return start @ inverse @ ones, 2 * start @ inverse @ inverse @ ones


def record_limited_mean(tau, window):
    return 2 * tau * (1 - tau / window * (1 - np.exp(-window / tau)))


def sampled_means(tau_state, tau_other, step):
    """Ordinary and selected mean run length in a sampled record."""
    relax = 1 / (1 / tau_state + 1 / tau_other)
    leave = tau_other / (tau_state + tau_other) * (1 - np.exp(-step / relax))
    return step / leave, step * (2 - leave) / leave


# Example inputs: rough typical values for a small Si/SiO2 transistor
tc_A, te_A, tc_B, te_B = 20.0, 5.0, 300.0, 100.0
t_ox, side, depth_A, depth_B = 3.0, 50.0, 0.8, 1.2      # nm
temperature, oxide_voltage, eps_r = 300.0, 1.2, 3.9

# One trap: probe a simulated record at random instants
edges_A = telegraph_edges(tc_A, te_A, 1_000_000)
lengths_A = np.diff(edges_A)
u, hit = probe(edges_A, 1_500_000)
filled = hit % 2 == 1
uf, hf = u[filled], hit[filled]
age, wait, total = uf - edges_A[hf], edges_A[hf + 1] - uf, lengths_A[hf]
sim_ordinary, sim_selected = lengths_A[1::2].mean(), total.mean()
close(sim_ordinary, te_A, 0.01)
close(sim_selected, 2 * te_A, 0.01)
close(age.mean(), te_A, 0.015)
close(wait.mean(), te_A, 0.015)
assert abs(np.corrcoef(age, wait)[0, 1]) < 0.02
short_selected, short_ordinary = 1 - 2 / np.e, 1 - 1 / np.e
close(np.mean(total < te_A), short_selected, 0.02)
close(np.mean(lengths_A[1::2] < te_A), short_ordinary, 0.01)
# Slow convergence: the variance of 1/length diverges logarithmically
sim_harmonic = 1 / np.mean(1 / total)
close(sim_harmonic, te_A, 0.05)

# Both states of one trap pooled
pool_A_ord = (tc_A + te_A) / 2
pool_A_sel = 2 * (tc_A**2 + te_A**2) / (tc_A + te_A)
close(lengths_A.mean(), pool_A_ord, 0.01)
close(lengths_A[hit].mean(), pool_A_sel, 0.01)

# Two independent traps: merge their switching times
edges_B = telegraph_edges(tc_B, te_B, 64_000)
end = min(edges_A[-1], edges_B[-1])
merged = np.sort(np.concatenate((edges_A[edges_A < end],
                                 edges_B[(edges_B > 0) & (edges_B < end)])))
state_A = (np.searchsorted(edges_A, merged[:-1], side="right") - 1) % 2
state_B = (np.searchsorted(edges_B, merged[:-1], side="right") - 1) % 2
config = state_A + 2 * state_B
lengths = np.diff(merged)
_, hit2 = probe(merged, 1_500_000)
p_A, p_B = te_A / (tc_A + te_A), te_B / (tc_B + te_B)
pi = np.array([(1-p_A)*(1-p_B), p_A*(1-p_B), (1-p_A)*p_B, p_A*p_B])
k = np.array([1/tc_A + 1/tc_B, 1/te_A + 1/tc_B,
              1/tc_A + 1/te_B, 1/te_A + 1/te_B])
for c in range(4):
    close(np.mean(config[hit2] == c), pi[c], 0.03)
    close(lengths[config == c].mean(), 1 / k[c], 0.02)
    close(lengths[hit2][config[hit2] == c].mean(), 2 / k[c], 0.02)
all_ord, all_sel = pooled_means(pi, k)
sim_all_ord, sim_all_sel = lengths.mean(), lengths[hit2].mean()
close(sim_all_ord, all_ord, 0.015)
close(sim_all_sel, all_sel, 0.015)
# Unresolved middle level: exactly one trap filled
mid_ord, mid_sel = pooled_means(pi[1:3], k[1:3])
middle = (config == 1) | (config == 2)
close(lengths[middle].mean(), mid_ord, 0.025)
close(lengths[hit2][middle[hit2]].mean(), mid_sel, 0.025)

# Dwells that are not exponential
regular = rng.gamma(4.0, 1.0, 400_000)
_, h = probe(np.concatenate(([0.0], np.cumsum(regular))), 400_000)
regular_ratio = 1 + 1 / 4.0
close(regular[h].mean() / regular.mean(), regular_ratio, 0.01)
stage_1, stage_2 = 0.9 * te_A, 0.1 * te_A
chain = np.array([[-1 / stage_1, 1 / stage_1], [0.0, -1 / stage_2]])
m1, m2 = stage_moments(np.array([1.0, 0.0]), chain)
two_step_ratio = m2 / m1**2
two_step = rng.exponential(stage_1, 400_000) + rng.exponential(stage_2, 400_000)
_, h = probe(np.concatenate(([0.0], np.cumsum(two_step))), 400_000)
close(two_step[h].mean() / two_step.mean(), two_step_ratio, 0.015)

# Finite record: clip the dwell to a short window for a clear test
test_window = 20.0
left = np.floor(uf / test_window) * test_window
visible = (np.minimum(edges_A[hf + 1], left + test_window)
           - np.maximum(edges_A[hf], left))
close(visible.mean(), record_limited_mean(te_A, test_window), 0.015)
window = 10_000.0
record_mean = record_limited_mean(tc_B, window)

# Sampling: a coarse interval makes missed switches numerous
test_step = 2.0
sample_times = np.arange(5_000_000) * test_step
sampled = (np.searchsorted(edges_A, sample_times, side="right") - 1) % 2
changes = np.flatnonzero(np.diff(sampled)) + 1
runs = np.diff(changes)[sampled[changes[:-1]] == 1].astype(float)
coarse_ord, coarse_sel = sampled_means(te_A, tc_A, test_step)
close(test_step * runs.mean(), coarse_ord, 0.015)
close(test_step * (runs @ runs) / runs.sum(), coarse_sel, 0.015)
step = 0.1
fine_ord, fine_sel = sampled_means(te_A, tc_A, step)

# Slow temperature drift of an activated emission time
k_eV = const.k / const.e
activation, drift = 0.5, 1.0
temps = temperature + np.linspace(-drift, drift, 2001)
tau_T = te_A * np.exp(activation / k_eV * (1 / temps - 1 / temperature))
drift_ord, drift_sel = pooled_means(np.full(2001, 1 / 2001), 1 / tau_T)
shift_per_K = activation / (k_eV * temperature**2)

# Coulomb coupling, unscreened: each filled trap speeds the other's emission
# (a metal gate this close to the traps would screen away nearly all of it)
separation = 20.0
coupling_eV = const.e / (4*np.pi*const.epsilon_0*eps_r*separation*1e-9)
gain = np.exp(coupling_eV / (k_eV * temperature))


def coupled_generator(factor):
    q = np.zeros((4, 4))
    q[0, 1] = q[2, 3] = 1 / tc_A
    q[0, 2] = q[1, 3] = 1 / tc_B
    q[1, 0], q[3, 2] = 1 / te_A, factor / te_A
    q[2, 0], q[3, 1] = 1 / te_B, factor / te_B
    return q - np.diag(q.sum(axis=1))


def filled_A_moments(q):
    equations = np.vstack((q.T, np.ones(4)))
    p = np.linalg.lstsq(equations, np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]
    entry = np.array([p[0] * q[0, 1], p[2] * q[2, 3]])
    return stage_moments(entry / entry.sum(), q[np.ix_([1, 3], [1, 3])])


m1, m2 = filled_A_moments(coupled_generator(1.0))
close(m2 / m1**2, 2.0, 1e-9)
q = coupled_generator(gain)
coupled_m1, coupled_m2 = filled_A_moments(q)
coupled_ratio = coupled_m2 / coupled_m1**2
exit_time = (-1 / np.diag(q)).tolist()
prob_A = [q[s, s ^ 1] / -q[s, s] for s in range(4)]
draws = rng.random(500_000).tolist()
clocks = rng.exponential(1.0, 500_000).tolist()
state, current, started, dwells = 0, 0.0, False, []
for draw, clock in zip(draws, clocks):
    current += clock * exit_time[state]
    if draw < prob_A[state]:
        if state & 1 and started:
            dwells.append(current)
        state ^= 1
        current, started = 0.0, True
    else:
        state ^= 2
dwells = np.array(dwells)
close(dwells.mean(), coupled_m1, 0.015)
close(np.mean(dwells**2) / dwells.mean()**2, coupled_ratio, 0.025)

# Threshold steps, oxide field and flat-barrier tunnelling to the gate
# (ratio of barrier factors only, not the gate's share of the emission)
capacitance = eps_r * const.epsilon_0 * (side * 1e-9)**2 / (t_ox * 1e-9)
sheet_mV = 1e3 * const.e / capacitance
step_A, step_B = (sheet_mV * (1 - d / t_ox) for d in (depth_A, depth_B))
assert abs(step_A - step_B) > 0.1
field = oxide_voltage / (t_ox * 1e-7) / 1e6
rough_breakdown = 10.0
assert field < rough_breakdown
barrier, mass_ratio = 3.1, 0.5
kappa = np.sqrt(2*mass_ratio*const.m_e*barrier*const.e) / const.hbar * 1e-9
gate_share = np.exp(-2 * kappa * (t_ox - 2 * depth_B))

print(f"Trap A tau_c, tau_e: {tc_A:.0f}, {te_A:.0f} ms")
print(f"Trap B tau_c, tau_e: {tc_B:.0f}, {te_B:.0f} ms")
print(f"Oxide thickness, channel side: {t_ox:.1f}, {side:.0f} nm")
print(f"Trap depths A, B from channel: {depth_A}, {depth_B} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Full charge-sheet step: {sheet_mV:.2f} mV")
print(f"Threshold steps A, B: {step_A:.2f}, {step_B:.2f} mV")
print(f"A filled, ordinary mean, simulated: {sim_ordinary:.3f} ms")
print(f"A filled, selected mean, formula: {2*te_A:.3f} ms")
print(f"A filled, selected mean, simulated: {sim_selected:.3f} ms")
print(f"Simulated age, remaining wait: {age.mean():.3f}, {wait.mean():.3f} ms")
print(f"Share shorter than tau_e, ordinary: {short_ordinary:.4f}")
print(f"Share shorter than tau_e, selected: {short_selected:.4f}")
print(f"Selected harmonic mean, simulated: {sim_harmonic:.3f} ms")
print(f"Emission rate, true: {1e3/te_A:.0f} 1/s")
print(f"Emission rate from selected mean: {1e3/(2*te_A):.0f} 1/s")
print(f"A both states, ordinary mean: {pool_A_ord:.2f} ms")
print(f"A both states, selected mean: {pool_A_sel:.2f} ms")
print(f"A both states, ratio: {pool_A_sel/pool_A_ord:.3f}")
for name, p, rate in zip(("none", "A", "B", "A and B"), pi, k):
    print(f"Filled {name}: probability {p:.3f}, exit rate {1e3*rate:.2f} 1/s")
    print(f"  ordinary, selected mean: {1/rate:.3f}, {2/rate:.3f} ms")
print(f"All configurations, ordinary mean: {all_ord:.3f} ms")
print(f"All configurations, selected mean: {all_sel:.3f} ms")
print(f"Same two, simulated: {sim_all_ord:.3f}, {sim_all_sel:.3f} ms")
print(f"All configurations, ratio: {all_sel/all_ord:.3f}")
print(f"Merged middle level, means: {mid_ord:.3f}, {mid_sel:.3f} ms")
print(f"Merged middle level, ratio: {mid_sel/mid_ord:.3f}")
print(f"Gamma dwells of shape 4, ratio: {regular_ratio:.3f}")
print(f"Sampling interval: {step:.1f} ms")
print(f"Sampled A filled, means: {fine_ord:.3f}, {fine_sel:.3f} ms")
print(f"Sampled A filled, ratio: {fine_sel/fine_ord:.4f}")
print(f"Record length: {window/1e3:.0f} s")
print(f"B empty, selected, unlimited record: {2*tc_B:.1f} ms")
print(f"B empty, selected, visible in record: {record_mean:.1f} ms")
print(f"Activation energy, drift: {activation} eV, +/-{drift:.0f} K")
print(f"Relative decrease of tau_e per K: {100*shift_per_K:.2f} %")
print(f"Ratio with temperature drift: {drift_sel/drift_ord:.4f}")
print(f"Trap separation: {separation:.0f} nm")
print(f"Unscreened coupling energy: {1e3*coupling_eV:.2f} meV")
print(f"Emission speed-up by coupling: {gain:.3f}")
print(f"Coupled A filled, ordinary mean: {coupled_m1:.3f} ms")
print(f"Coupled A filled, ratio: {coupled_ratio:.3f}")
print(f"Two-step emission stages: {stage_1:.1f}, {stage_2:.1f} ms")
print(f"Two-step emission, ratio: {two_step_ratio:.3f}")
print(f"Barrier, mass ratio (rough): {barrier} eV, {mass_ratio}")
print(f"Gate/channel flat-barrier factor, trap B: {gate_share:.1e}")
print(f"Oxide voltage, field: {oxide_voltage} V, {field:.1f} MV/cm")
print(f"Rough breakdown field: {rough_breakdown:.0f} MV/cm")
print("PASS")
```

Output:

```
Trap A tau_c, tau_e: 20, 5 ms
Trap B tau_c, tau_e: 300, 100 ms
Oxide thickness, channel side: 3.0, 50 nm
Trap depths A, B from channel: 0.8, 1.2 nm
Temperature: 300 K
Full charge-sheet step: 5.57 mV
Threshold steps A, B: 4.08, 3.34 mV
A filled, ordinary mean, simulated: 4.998 ms
A filled, selected mean, formula: 10.000 ms
A filled, selected mean, simulated: 10.026 ms
Simulated age, remaining wait: 5.012, 5.013 ms
Share shorter than tau_e, ordinary: 0.6321
Share shorter than tau_e, selected: 0.2642
Selected harmonic mean, simulated: 5.010 ms
Emission rate, true: 200 1/s
Emission rate from selected mean: 100 1/s
A both states, ordinary mean: 12.50 ms
A both states, selected mean: 34.00 ms
A both states, ratio: 2.720
Filled none: probability 0.600, exit rate 53.33 1/s
  ordinary, selected mean: 18.750, 37.500 ms
Filled A: probability 0.150, exit rate 203.33 1/s
  ordinary, selected mean: 4.918, 9.836 ms
Filled B: probability 0.200, exit rate 60.00 1/s
  ordinary, selected mean: 16.667, 33.333 ms
Filled A and B: probability 0.050, exit rate 210.00 1/s
  ordinary, selected mean: 4.762, 9.524 ms
All configurations, ordinary mean: 11.765 ms
All configurations, selected mean: 31.118 ms
Same two, simulated: 11.755, 31.085 ms
All configurations, ratio: 2.645
Merged middle level, means: 8.235, 23.263 ms
Merged middle level, ratio: 2.825
Gamma dwells of shape 4, ratio: 1.250
Sampling interval: 0.1 ms
Sampled A filled, means: 5.063, 10.026 ms
Sampled A filled, ratio: 1.9802
Record length: 10 s
B empty, selected, unlimited record: 600.0 ms
B empty, selected, visible in record: 582.0 ms
Activation energy, drift: 0.5 eV, +/-1 K
Relative decrease of tau_e per K: 6.45 %
Ratio with temperature drift: 2.0028
Trap separation: 20 nm
Unscreened coupling energy: 18.46 meV
Emission speed-up by coupling: 2.042
Coupled A filled, ordinary mean: 4.362 ms
Coupled A filled, ratio: 2.120
Two-step emission stages: 4.5, 0.5 ms
Two-step emission, ratio: 1.820
Barrier, mass ratio (rough): 3.1 eV, 0.5
Gate/channel flat-barrier factor, trap B: 4.7e-04
Oxide voltage, field: 1.2 V, 4.0 MV/cm
Rough breakdown field: 10 MV/cm
PASS
```
